# Drift velocity of hot carriers limited by optical-phonon scattering: verification in Python

```python
# Saturation drift velocity with optical-phonon scattering (parabolic band, mass m).
# Rates: emission (N+1)*sqrt(v^2-2hw/m)/l0, absorption N*sqrt(v^2+2hw/m)/l0,
# elastic r*v/l0; all final directions isotropic. x = eE*l0/hw, s = 2N+1+r.
# Claims: x >> s: Maxwellian, kTe = (eE l0)^2/(3 s hw), v_s = sqrt(8 hw/(3 pi m s));
#         x << 1, N = r = 0: v = sqrt(hw/(2m)) (streaming);
#         N = r = 0, any x: v = hw/<p_z just before emission>.
# Reduced units in the tests: hw = m = l0 = 1 (velocity unit sqrt(hw/m), force = x).
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq

pi = np.pi
def v_formula(s): return np.sqrt(8/(3*pi*s))
def T_formula(x, s): return x*x/(3*s)

# golden rule: pi*D^2/(rho w) * sum_k delta(...), with D^2/(rho w) = hbar = m = 1
eps, sig = 3.0, 0.01
delta = lambda y: np.exp(-y*y/(2*sig*sig))/(sig*np.sqrt(2*pi))
W_num = pi*quad(lambda k: 4*pi*k*k/(2*pi)**3*delta(k*k/2-(eps-1)), 1.8, 2.2,
                points=[2.0], limit=200)[0]
W_for = np.sqrt(2*eps-2)/(2*pi)
assert abs(W_num/W_for-1) < 1e-4
print(f"golden-rule emission rate, quadrature / formula = {W_num/W_for:.6f}")

# balance solved numerically: drift from f = f0 - x*tau*vz*f0', loss = <v>
def norm(T): return quad(lambda v: 4*pi*v*v*np.exp(-v*v/(2*T)), 0, 12*np.sqrt(T))[0]
def mean_speed(T):
    return quad(lambda v: 4*pi*v**3*np.exp(-v*v/(2*T)), 0, 12*np.sqrt(T))[0]/norm(T)
def drift_two_term(T, x, s):
    g = lambda c, v: 2*pi*v*v*(v*c)*(x/(s*v))*(v*c)*np.exp(-v*v/(2*T))/T
    return dblquad(g, 1e-12, 12*np.sqrt(T), -1, 1)[0]/norm(T)
for x, s in [(10., 1.), (30., 1.), (20., 2.5)]:
    T = brentq(lambda T: x*drift_two_term(T, x, s)-mean_speed(T), 1., 2000., xtol=1e-8)
    vd = drift_two_term(T, x, s)
    assert abs(T/T_formula(x, s)-1) < 1e-6 and abs(vd/v_formula(s)-1) < 1e-6
    print(f"balance by quadrature x={x:g} s={s:g}: kTe = {T:.3f} hw, v = {vd:.4f} sqrt(hw/m)")

# displaced Maxwellian (T = 1): momentum-loss rate <vz v>/u against <v>
u = 1e-2
fd = lambda c, v: 2*pi*v*v*np.exp(-(v*v-2*v*c*u+u*u)/2)/(2*pi)**1.5
loss = dblquad(lambda c, v: fd(c, v)*v*c*v, 0, 12, -1, 1)[0]/u
pref_disp = np.sqrt(mean_speed(1.)/loss)
assert abs(pref_disp-np.sqrt(0.75)) < 1e-4
print(f"displaced Maxwellian: loss rate/<v> = {loss/mean_speed(1.):.4f}, prefactor = {pref_disp:.4f}")

# Monte Carlo of the full model with self-scattering, all carriers start at rest
rng = np.random.default_rng(7)
def monte_carlo(x, N, r, dv, warm, meas, n=4000):
    vz = np.zeros(n); p2 = np.zeros(n); tcap = dv/x; c2 = x*x/2
    Z = np.zeros(n); Tt = np.zeros(n); E1 = E2 = Pz = 0.; nem = 0
    for it in range(warm+meas):
        v2 = vz*vz+p2
        ub = np.sqrt(v2)+dv          # speed cannot exceed this within tcap
        G = (N+1)*np.sqrt(np.maximum(ub*ub-2, 0))+N*np.sqrt(ub*ub+2)+r*ub+1e-12
        t = rng.standard_exponential(n)/G
        hit = t < tcap
        t = np.minimum(t, tcap)
        if it >= warm:
            e0 = v2/2; b = vz*x
            Z += t*(vz+x*t/2); Tt += t
            E1 += np.sum(t*(e0+t*(b/2+t*c2/3)))
            E2 += np.sum(t*(e0*e0+t*(e0*b+t*((b*b+2*e0*c2)/3+t*(b*c2/2+t*c2*c2/5)))))
        vz = vz+x*t
        v2 = vz*vz+p2
        We = (N+1)*np.sqrt(np.maximum(v2-2, 0))
        Wa = We+N*np.sqrt(v2+2)
        y = rng.random(n)*G
        em = hit & (y < We)
        ab = hit & ~em & (y < Wa)
        scat = hit & (y < Wa+r*np.sqrt(v2))
        if it >= warm:
            Pz += vz[em].sum(); nem += int(em.sum())
        w2 = np.maximum(v2-2.*em+2.*ab, 0)
        c = 2*rng.random(n)-1
        vz = np.where(scat, np.sqrt(w2)*c, vz)
        p2 = np.where(scat, w2*(1-c*c), p2)
    tt = Tt.sum(); v = Z.sum()/tt
    err = np.std(Z-v*Tt)/(Tt.mean()*np.sqrt(n))
    return v, err, E1/tt, E2*tt/E1**2, Pz/nem

print(f"prefactors: streaming {np.sqrt(.5):.4f}, high field {v_formula(1):.4f}, crude 1")
print("Monte Carlo N=r=0: x, v[sqrt(hw/m)], error, <eps>[hw], <eps^2>/<eps>^2, v*<pz>[hw]")
res = {}
for x, dv, warm, meas in [(0.01, .1, 500, 1500), (1., .5, 300, 600), (3., 1., 400, 700),
                          (5., 2., 600, 900), (10., 2., 1500, 1500)]:
    res[x] = monte_carlo(x, 0., 0., dv, warm, meas)
    v, er, e1, sh, pz = res[x]
    print(f"  x={x:g}: {v:.4f} {er:.4f} {e1:.3f} {sh:.3f} {v*pz:.4f}")
    assert abs(v*pz-1) < 0.02 and 0.6 < v < 1.0
# tolerances: streaming correction ~x^(2/3)/5 ~ 1%; high-field corrections ~3s/x^2 ~ 3-4%
# times a coefficient below one; statistical noise ~0.4%
assert abs(res[0.01][0]/np.sqrt(.5)-1) < 0.02
v10, _, e10, sh10, _ = res[10.]
assert abs(v10/v_formula(1)-1) < 0.02          # excludes 0.866 and 1
assert abs(e10/(1.5*T_formula(10, 1))-1) < 0.06
assert abs(sh10/(5/3)-1) < 0.05
assert abs(res[5.][0]/v10-1) < 0.05 and 3.0 < e10/res[5.][2] < 4.5
print(f"x=10 formula: kTe = {T_formula(10,1):.2f} hw, <eps> = {1.5*T_formula(10,1):.2f} hw,"
      f" 3/x = {3/10:.2f}, hw/kTe = {1/T_formula(10,1):.3f}")
print(f"x=5 -> 10: v ratio = {v10/res[5.][0]:.4f}, <eps> ratio = {e10/res[5.][2]:.3f}")
for x, N, r in [(12., .25, 0.), (12., 0., 1.)]:
    s = 2*N+1+r
    v, er, e1, sh, _ = monte_carlo(x, N, r, 2., 1500, 1500)
    print(f"MC x={x:g} N={N:g} r={r:g}: v = {v:.4f} +- {er:.4f} (formula {v_formula(s):.4f}),"
          f" <eps> = {e1:.2f} ({1.5*T_formula(x,s):.2f}) hw")
    assert abs(v/v_formula(s)-1) < 0.03 and abs(e1/(1.5*T_formula(x, s))-1) < 0.08

# ellipsoidal valleys, field along [111]: <w> has fixed length along M^(-1/2) n
ml, mt = 0.92, 0.19
mc = 3/(1/ml+2/mt)
nhat = np.ones(3)/np.sqrt(3); vsum = np.zeros(3)
for ax in range(3):
    d = np.full(3, mt); d[ax] = ml
    A = np.diag(d**-0.5); force = A@nhat
    vel = A@(force/np.linalg.norm(force))
    assert abs(vel@nhat-mc**-0.5) < 1e-12
    assert np.linalg.norm(vel-(vel@nhat)*nhat) > 0.1   # one valley alone drifts sideways
    vsum += vel/3
assert np.linalg.norm(vsum-(vsum@nhat)*nhat) < 1e-12

# worked example, Gaussian units; rough silicon sizes, chosen round l0
erg = sc.e*1e7; me = sc.m_e*1e3; kB = sc.k*1e7; e_esu = sc.e*sc.c*10
hw_meV, TL, l0, v_ref = 60., 300., 1e-6, 1e7
hw = hw_meV*1e-3*erg; m = mc*me; v0 = np.sqrt(hw/m)
N = 1/np.expm1(hw/(kB*TL)); s = 2*N+1
assert abs(1/s-np.tanh(hw/(2*kB*TL))) < 1e-12
print(f"inputs (rough): hw = {hw_meV:g} meV = {hw:.4e} erg, ml = {ml} me, mt = {mt} me")
print(f"m_e = {me:.4e} g, m_c = {mc:.4f} me = {m:.4e} g")
print(f"hw/m_c = {hw/m:.4e} cm^2/s^2, sqrt(hw/m_c) = {v0:.3e} cm/s")
print(f"streaming v = {v0*np.sqrt(.5):.3e} cm/s")
print(f"displaced Maxwellian v = {v0*pref_disp:.3e} cm/s")
print(f"v_s (N=0) = {v0*v_formula(1):.3e} cm/s = {v0*v_formula(1)/100:.3e} m/s")
print(f"T_L = {TL:g} K: kT_L = {kB*TL:.4e} erg, hw/2kT_L = {hw/(2*kB*TL):.4f}")
print(f"N = {N:.4f}, 2N+1 = {s:.4f}, sqrt(tanh) = {s**-0.5:.4f}")
print(f"v_s (300 K) = {v0*v_formula(s):.3e} cm/s = {v0*v_formula(s)/100:.3e} m/s")
print(f"ratio to rough measured {v_ref:.0e} cm/s: N=0 {v0*v_formula(1)/v_ref:.2f},"
      f" 300 K {v0*v_formula(s)/v_ref:.2f}")
s_need = brentq(lambda q: v0*v_formula(q)-v_ref, 1, 20)
print(f"s needed for {v_ref:.0e} cm/s = {s_need:.2f}, r needed at 300 K = {s_need-s:.2f}")
print(f"v_s with bare electron mass (N=0) = {np.sqrt(hw/me)*v_formula(1):.3e} cm/s")
E1 = hw/(e_esu*l0)
print(f"e = {e_esu:.4e} esu, chosen l0 = {l0:.0e} cm")
print(f"field at x=1: {E1:.1f} statV/cm = {E1*sc.c/1e6:.3e} V/cm")
print(f"field at x=5: {5*E1:.1f} statV/cm = {5*E1*sc.c/1e6:.3e} V/cm")
print(f"kTe at x=5 (N=0) = {T_formula(5,1)*hw:.3e} erg = {T_formula(5,1)*hw/erg:.3f} eV")
assert 1.0 < v0*np.sqrt(.5)/v_ref and v0*v_formula(1)/v_ref < 2.0
print("OK")
```

Output:

```
golden-rule emission rate, quadrature / formula = 0.999997
balance by quadrature x=10 s=1: kTe = 33.333 hw, v = 0.9213 sqrt(hw/m)
balance by quadrature x=30 s=1: kTe = 300.000 hw, v = 0.9213 sqrt(hw/m)
balance by quadrature x=20 s=2.5: kTe = 53.333 hw, v = 0.5827 sqrt(hw/m)
displaced Maxwellian: loss rate/<v> = 1.3333, prefactor = 0.8660
prefactors: streaming 0.7071, high field 0.9213, crude 1
Monte Carlo N=r=0: x, v[sqrt(hw/m)], error, <eps>[hw], <eps^2>/<eps>^2, v*<pz>[hw]
  x=0.01: 0.7008 0.0002 0.376 1.660 0.9999
  x=1: 0.7775 0.0007 1.470 1.616 1.0006
  x=3: 0.8780 0.0011 5.699 1.728 1.0005
  x=5: 0.9002 0.0014 13.637 1.710 0.9938
  x=10: 0.9190 0.0020 51.342 1.685 1.0093
x=10 formula: kTe = 33.33 hw, <eps> = 50.00 hw, 3/x = 0.30, hw/kTe = 0.030
x=5 -> 10: v ratio = 1.0209, <eps> ratio = 3.765
MC x=12 N=0.25 r=0: v = 0.7445 +- 0.0020 (formula 0.7523), <eps> = 49.46 (48.00) hw
MC x=12 N=0 r=1: v = 0.6474 +- 0.0018 (formula 0.6515), <eps> = 37.23 (36.00) hw
inputs (rough): hw = 60 meV = 9.6131e-14 erg, ml = 0.92 me, mt = 0.19 me
m_e = 9.1094e-28 g, m_c = 0.2583 me = 2.3532e-28 g
hw/m_c = 4.0851e+14 cm^2/s^2, sqrt(hw/m_c) = 2.021e+07 cm/s
streaming v = 1.429e+07 cm/s
displaced Maxwellian v = 1.750e+07 cm/s
v_s (N=0) = 1.862e+07 cm/s = 1.862e+05 m/s
T_L = 300 K: kT_L = 4.1419e-14 erg, hw/2kT_L = 1.1605
N = 0.1089, 2N+1 = 1.2177, sqrt(tanh) = 0.9062
v_s (300 K) = 1.687e+07 cm/s = 1.687e+05 m/s
ratio to rough measured 1e+07 cm/s: N=0 1.86, 300 K 1.69
s needed for 1e+07 cm/s = 3.47, r needed at 300 K = 2.25
v_s with bare electron mass (N=0) = 9.464e+06 cm/s
e = 4.8032e-10 esu, chosen l0 = 1e-06 cm
field at x=1: 200.1 statV/cm = 6.000e+04 V/cm
field at x=5: 1000.7 statV/cm = 3.000e+05 V/cm
kTe at x=5 (N=0) = 8.011e-13 erg = 0.500 eV
OK
```
